**Double counting for an embedded active space: Hartree plus rescreened GW**

The program studies the double-counting term $\Sigma_{dc}=V_H[v_{\rm eff},\rho_A]+iG_AW_A$ with $W_A=v_{\rm eff}+v_{\rm eff}P_AW_A$. Here $v_{\rm eff}$ is the static interaction screened by all transitions except those inside the active space $A$, while $\rho_A$, $G_A$ and $P_A$ are the Kohn-Sham density matrix, Green's function and polarizability of $A$. It asserts that imaginary-axis quadrature with Dyson inversions agrees with the pole sums for the dynamic and static forms, and with the closed two-orbital formula. It also asserts that a self-consistent relaxation of the orbitals, with only the mixing inside $A$ left out, reproduces the Hartree response $W_R(0)$, and that block elimination reproduces the active block of the inverse matrix. For an active block $H_{AA}$ that is diagonal in the Kohn-Sham orbitals, exact diagonalization at weak coupling is asserted to leave the second-order exchange term beyond GW; the printed ratio to the ring term is −0.5000. For a six-site model the embedding gives a fundamental gap of 6.08 eV, against 5.96 eV from full diagonalization. Without rescreening in the double-counting term the gap is 6.27 eV, and the triplet excitation rises from 1.33 to 1.54 eV, against a reference of 1.32 eV. The comparison between double-counting choices is printed, not asserted.

## Numerical verification

```python
"""Double counting in quantum defect embedding at the G0W0 level.

Result under test: an active space A with static interaction v_eff = W_R(0)
needs the double-counting term
    Sigma_dc = Hartree[v_eff, rho_A] + i G_A W_A,
    W_A = v_eff + v_eff P_A W_A,
where W_R is screened by all transitions except those inside A, P_A holds the
transitions inside A, and G_A is the Kohn-Sham (KS) Green's function in A.
With dynamic W_R the same construction gives i G_A W, W being fully screened.
Model: six sites, six electrons; A = {H, L}, highest occupied and lowest empty
KS orbital. Energies (and frequencies times hbar) in eV, lengths in nm.
(pq|rs) are interaction integrals in charge-density order, real orbitals.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const

# ---------- model ----------
spacing, softening = 0.25, 0.25
site_energy = np.array([2.0, -2.0, -0.5, 0.5, -2.0, 2.0])
hopping = np.array([-3.0, -0.5, -1.0, -0.5, -3.0])
nsite, nocc = 6, 3
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
x = spacing * np.arange(nsite)
v = coulomb / np.sqrt((x[:, None] - x[None, :])**2 + softening**2)
h_ks = np.diag(site_energy) + np.diag(hopping, 1) + np.diag(hopping, -1)
eps, C = np.linalg.eigh(h_ks)
C = C * np.where(C[2] < 0, -1.0, 1.0)
density = 2 * (C[:, :nocc]**2).sum(axis=1)
v_hartree = np.diag(v @ density)
v_xc = np.diag(-0.5 * np.diag(v) * density)
h_bare = h_ks - v_hartree - v_xc
A, R = [2, 3], [0, 1, 4, 5]
CA, eA = C[:, A], eps[A]
gapA = eA[1] - eA[0]
mid = eA.mean()
eri = np.einsum('ip,iq,ij,jr,js->pqrs', C, C, v, C, C, optimize=True)
pairs = np.einsum('ip,iq->pqi', CA, CA).reshape(4, nsite)


def project(w):
    """Site-basis interaction to the active pair basis HH, HL, LH, LL."""
    return pairs @ w @ pairs.T


def rest_screened(y):
    """W_R at imaginary energy i*y: all transitions except H -> L."""
    p = np.zeros((nsite, nsite))
    for i in range(nocc):
        for a in range(nocc, nsite):
            if (i, a) != (A[0], A[1]):
                d = eps[a] - eps[i]
                rho = C[:, i] * C[:, a]
                p -= 4 * d / (y**2 + d**2) * np.outer(rho, rho)
    return np.linalg.solve(np.eye(nsite) - v @ p, v)


def rescreen(w_pair, y):
    """Dyson equation inside the active pair space at energy i*y."""
    p = np.zeros((4, 4))
    p[1, 1] = -4 * gapA / (y**2 + gapA**2)
    return np.linalg.solve(np.eye(4) - w_pair @ p, w_pair)


def gw(z, e, no, g, internal):
    """Exchange and correlation parts of i G W from the RPA poles."""
    m = len(e)
    d = (e[None, no:] - e[:no, None]).ravel()
    k = g[:no, no:, :no, no:].reshape(len(d), len(d))
    om2, vec = np.linalg.eigh(np.diag(d**2)
                              + 4 * np.sqrt(np.outer(d, d)) * k)
    om = np.sqrt(om2)
    amp = np.sqrt(2 * d)[:, None] * vec / np.sqrt(om)
    w = g[:, :, :no, no:].reshape(m, m, len(d)) @ amp
    exch = np.zeros((m, m))
    corr = np.zeros((m, m), dtype=complex)
    for n in internal:
        sign = 1 if n < no else -1
        corr += (w[:, n] / (z - e[n] + sign * om)) @ w[:, n].T
        if n < no:
            exch -= g[:, n, n, :]
    return exch, corr


vA = project(v)
veff_pair = project(rest_screened(0.0))
veff = veff_pair.reshape(2, 2, 2, 2)

# ---------- test: quadrature with Dyson inversions against pole sums ----------
nodes, weights = np.polynomial.legendre.leggauss(240)
theta = 0.5 * np.pi * nodes
ygrid = 4.0 * np.tan(theta)
ywt = 0.5 * np.pi * weights * 4.0 / np.cos(theta)**2


def quadrature(z, interaction, bare):
    total = np.zeros((2, 2), dtype=complex)
    for y, wt in zip(ygrid, ywt):
        wc = (interaction(y) - bare).reshape(2, 2, 2, 2)
        g = 1 / (z + 1j * y - eA)
        total -= wt / (2 * np.pi) * np.einsum('pnnq,n->pq', wc, g)
    return total


def closed_form(z):
    k = veff[0, 1, 0, 1]
    om = np.sqrt(gapA**2 + 4 * gapA * k)
    a, b = veff[:, 0, 0, 1], veff[:, 1, 0, 1]
    return 2 * gapA / om * (np.outer(a, a) / (z - eA[0] + om)
                            + np.outer(b, b) / (z - eA[1] - om))


err_dyn = err_stat = 0.0
for z in (mid + 0.7j, mid + 2.5j):
    q_dyn = quadrature(z, lambda y: rescreen(project(rest_screened(y)), y), vA)
    pole_dyn = gw(z, eps, nocc, eri, A)[1][np.ix_(A, A)]
    err_dyn = max(err_dyn, abs(q_dyn - pole_dyn).max())
    q_stat = quadrature(z, lambda y: rescreen(veff_pair, y), veff_pair)
    pole_stat = gw(z, eA, 1, veff, [0, 1])[1]
    err_stat = max(err_stat, abs(q_stat - pole_stat).max(),
                   abs(q_stat - closed_form(z)).max())
assert err_dyn < 1e-7 and err_stat < 1e-7

# ---------- test: Hartree response of the relaxed rest is W_R(0) ----------
projector = CA @ CA.T
dn_active = CA[:, 1]**2 - CA[:, 0]**2
size = 1e-3
response = np.zeros(nsite)
for s in (size, -size):
    u = s * v @ dn_active
    for _ in range(300):
        change = np.diag(u) - projector @ np.diag(u) @ projector
        orb = np.linalg.eigh(h_ks + change)[1][:, :nocc]
        dn_rest = 2 * (orb**2).sum(axis=1) - density
        u = u + 0.4 * (v @ (s * dn_active + dn_rest) - u)
    response += u / (2 * s)
err_hartree = abs(response - rest_screened(0.0) @ dn_active).max()
assert err_hartree < 1e-5


# ---------- many-electron Hamiltonians ----------
def many_body(t, g):
    m = len(t)
    lower = sp.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
    parity = sp.diags([1.0, -1.0])
    ops = []
    for k in range(2 * m):
        op = sp.identity(1)
        for j in range(2 * m):
            f = parity if j < k else lower if j == k else sp.identity(2)
            op = sp.kron(op, f, format='csr')
        ops.append(op)
    E = [[ops[p].T @ ops[q] + ops[p + m].T @ ops[q + m] for q in range(m)]
         for p in range(m)]
    H = sp.csr_matrix(ops[0].shape)
    for p in range(m):
        for q in range(m):
            H = H + t[p, q] * E[p][q]
    for p, q, r, s in np.argwhere(abs(g) > 1e-14):
        term = E[p][q] @ E[r][s]
        if q == r:
            term = term - E[p][s]
        H = H + 0.5 * g[p, q, r, s] * term
    up = sum((o.T @ o).diagonal() for o in ops[:m])
    down = sum((o.T @ o).diagonal() for o in ops[m:])
    return sp.csr_matrix(H), np.rint(up), np.rint(down), ops


def observables(t, g, n):
    """Fundamental gap, lowest triplet and singlet excitation, n pairs."""
    H, up, down, _ = many_body(t, g)

    def levels(nu, nd):
        idx = np.flatnonzero((up == nu) & (down == nd))
        return np.linalg.eigvalsh(H[idx][:, idx].toarray())

    e0, trip = levels(n, n), levels(n + 1, n - 1)
    singlets = [e for e in e0 if abs(trip - e).min() > 1e-7]
    gap = levels(n + 1, n)[0] + levels(n, n - 1)[0] - 2 * e0[0]
    return gap, trip[0] - singlets[0], singlets[1] - singlets[0]


# ---------- test: exact weak-coupling self-energy beyond the GW term ----------
vh_dc = 2 * veff[:, :, 0, 0]
x_dc = -veff[:, 0, 0, :]
z = mid + 1.5j
remainder = np.zeros((2, 2), dtype=complex)
ring = np.zeros((2, 2), dtype=complex)
for lam in (0.003, -0.003):
    H, up, down, ops = many_body(np.diag(eA) - lam * (vh_dc + x_dc), lam * veff)
    H = H.toarray()
    idx = np.flatnonzero((up == 1) & (down == 1))
    en, vec = np.linalg.eigh(H[np.ix_(idx, idx)])
    ground = np.zeros(len(H))
    ground[idx] = vec[:, 0]
    one = np.eye(len(H))
    add = np.array([ops[p].T @ ground for p in range(2)])
    rem = np.array([ops[p] @ ground for p in range(2)])
    G = add @ np.linalg.solve((z + en[0]) * one - H, add.T)
    G = G + rem @ np.linalg.solve((z - en[0]) * one + H, rem.T)
    corr = gw(z, eA, 1, lam * veff, [0, 1])[1]
    beyond = np.diag(z - eA) - np.linalg.inv(G) - corr
    remainder += beyond / (2 * lam**2)
    ring += corr / (2 * lam**2)
a, b = veff[:, 1, 0, 1], veff[:, 0, 1, 0]
second_exchange = -(np.outer(a, a) / (z + eA[0] - 2 * eA[1])
                    + np.outer(b, b) / (z + eA[1] - 2 * eA[0]))
err_second = abs(remainder - second_exchange).max() / abs(second_exchange).max()
assert err_second < 2e-3   # finite coupling leaves a term of order lam**2


# ---------- effective one-body term ----------
def at_levels(f):
    s = [np.real(f(e)) for e in eA]
    return np.array([[0.5 * (s[p][p, q] + s[q][p, q]) for q in range(2)]
                     for p in range(2)])


blockA = np.ix_(A, A)
sigma_full = at_levels(lambda e: sum(gw(e, eps, nocc, eri, range(6)))[blockA])
c_dc = at_levels(lambda e: gw(e, eA, 1, veff, [0, 1])[1])
dyn_dc = at_levels(lambda e: sum(gw(e, eps, nocc, eri, A))[blockA])
vxc_A = CA.T @ v_xc @ CA
h_qp = np.diag(eA) - vxc_A + sigma_full
t_eff = h_qp - vh_dc - x_dc - c_dc

# ---------- neglected coupling of A and R, with elimination test ----------
shift = []
for k, e in enumerate(eA):
    full = np.diag(eps) - C.T @ v_xc @ C + np.real(
        sum(gw(e, eps, nocc, eri, range(6))))
    B = full[np.ix_(A, R)]
    HR = full[np.ix_(R, R)]
    shift.append((B @ np.linalg.solve(e * np.eye(4) - HR, B.T))[k, k])
    zc = e + 0.5j
    fold = B @ np.linalg.solve(zc * np.eye(4) - HR, B.T)
    small = np.linalg.inv(zc * np.eye(2) - full[blockA] - fold)
    assert np.allclose(small, np.linalg.inv(zc * np.eye(6) - full)[blockA],
                       atol=1e-10)

# ---------- comparison with full diagonalization ----------
site_eri = np.zeros((nsite,) * 4)
for i in range(nsite):
    for j in range(nsite):
        site_eri[i, i, j, j] = v[i, j]
reference = observables(h_bare, site_eri, nocc)
assert reference[1] > 0
rows = [("six-site full diagonalization", reference),
        ("dc = Hartree + GW (static v_eff)", observables(t_eff, veff, 1)),
        ("dc = Hartree + Fock only", observables(h_qp - vh_dc - x_dc, veff, 1)),
        ("dc = Hartree only", observables(h_qp - vh_dc, veff, 1)),
        ("dc = Hartree + dynamic i G_A W",
         observables(h_qp - vh_dc - dyn_dc, veff, 1))]


def show(label, m):
    print(f"{label} HH, HL, LL (eV): {m[0, 0]:.4f} {m[0, 1]:.4f} {m[1, 1]:.4f}")


print(f"site spacing, softening length (nm): {spacing} {softening}")
print("KS site energies (eV):", *site_energy)
print("KS nearest-neighbour hoppings (eV):", *hopping)
print(f"e^2/(4 pi eps0) (eV nm): {coulomb:.6f}")
print("Coulomb v at 0,1,2 spacings (eV):", *np.round(v[0, :3], 4))
print("KS orbital energies (eV):", *np.round(eps, 4))
print("site occupations (electrons):", *np.round(density, 4))
print("weight of H on sites 1-6:", *np.round(CA[:, 0]**2, 4))
print("weight of L on sites 1-6:", *np.round(CA[:, 1]**2, 4))
print(f"KS gap of active space Delta_A (eV): {gapA:.4f}")
print("integrals (eV): bare v, partially screened v_eff, fully screened W(0)")
w_static = rescreen(veff_pair, 0.0)
for name, i, j in (("HH|HH", 0, 0), ("LL|LL", 3, 3), ("HH|LL", 0, 3),
                   ("HL|HL", 1, 1), ("HH|HL", 0, 1), ("LL|HL", 3, 1)):
    print(f"  ({name}): {vA[i, j]:.4f} {veff_pair[i, j]:.4f} "
          f"{w_static[i, j]:.4f}")
omega_A = np.sqrt(gapA**2 + 4 * gapA * veff[0, 1, 0, 1])
print(f"active-space RPA energy Omega (eV): {omega_A:.4f}")
show("V_xc", vxc_A)
show("full G0W0 Sigma_xc", sigma_full)
show("quasiparticle block H_KS-V_xc+Sigma_xc", h_qp)
show("dc Hartree", vh_dc)
show("dc exchange", x_dc)
show("dc correlation", c_dc)
show("dc total", vh_dc + x_dc + c_dc)
show("dynamic-form dc i G_A W (exchange+correlation)", dyn_dc)
show("t_eff", t_eff)
qp = np.linalg.eigvalsh(h_qp)
print(f"G0W0 levels of A and gap (eV): {qp[0]:.4f} {qp[1]:.4f} {qp[1]-qp[0]:.4f}")
print(f"neglected A-R shift of H, L (eV): {shift[0]:.4f} {shift[1]:.4f}")
print("fundamental gap, triplet, singlet excitation (eV):")
for label, val in rows:
    print(f"  {label}: {val[0]:.4f} {val[1]:.4f} {val[2]:.4f}")
ratio = (remainder[0, 0] / ring[0, 0]).real
print(f"second-order remainder / GW ring term, HH: {ratio:.4f}")
print(f"largest error, dynamic dc quadrature (eV): {err_dyn:.1e}")
print(f"largest error, static dc quadrature (eV): {err_stat:.1e}")
print(f"largest error, relaxed Hartree response (eV): {err_hartree:.1e}")
print(f"relative error, second-order exchange: {err_second:.1e}")
print("checks complete")
```

It prints:

```
site spacing, softening length (nm): 0.25 0.25
KS site energies (eV): 2.0 -2.0 -0.5 0.5 -2.0 2.0
KS nearest-neighbour hoppings (eV): -3.0 -0.5 -1.0 -0.5 -3.0
e^2/(4 pi eps0) (eV nm): 1.439965
Coulomb v at 0,1,2 spacings (eV): 5.7599 4.0728 2.5759
KS orbital energies (eV): -3.6816 -3.6464 -1.0538 1.1365 3.6174 3.628
site occupations (electrons): 0.4494 1.5495 1.4483 0.5637 1.5476 0.4414
weight of H on sites 1-6: 0.0112 0.0116 0.7009 0.2677 0.0044 0.0043
weight of L on sites 1-6: 0.0045 0.0004 0.2716 0.711 0.001 0.0117
KS gap of active space Delta_A (eV): 2.1903
integrals (eV): bare v, partially screened v_eff, fully screened W(0)
  (HH|HH): 4.9497 4.7368 4.6507
  (LL|LL): 4.9913 4.7781 4.6915
  (HH|LL): 4.6391 4.4362 4.5225
  (HL|HL): 0.6575 0.6374 0.2945
  (HH|HL): 0.3299 0.3195 0.1476
  (LL|HL): -0.3302 -0.3203 -0.1480
active-space RPA energy Omega (eV): 3.2221
V_xc HH, HL, LL (eV): -3.4492 -1.1116 -2.3135
full G0W0 Sigma_xc HH, HL, LL (eV): -5.0147 -0.1848 -0.7447
quasiparticle block H_KS-V_xc+Sigma_xc HH, HL, LL (eV): -2.6194 0.9268 2.7053
dc Hartree HH, HL, LL (eV): 9.4737 0.6390 8.8724
dc exchange HH, HL, LL (eV): -4.7368 -0.3195 -0.6374
dc correlation HH, HL, LL (eV): -0.0590 0.1372 0.0588
dc total HH, HL, LL (eV): 4.6779 0.4567 8.2938
dynamic-form dc i G_A W (exchange+correlation) HH, HL, LL (eV): -4.9104 -0.1835 -0.6973
t_eff HH, HL, LL (eV): -7.2972 0.4700 -5.5885
G0W0 levels of A and gap (eV): -2.7761 2.8620 5.6380
neglected A-R shift of H, L (eV): -0.0026 -0.0000
fundamental gap, triplet, singlet excitation (eV):
  six-site full diagonalization: 5.9618 1.3205 2.8992
  dc = Hartree + GW (static v_eff): 6.0768 1.3250 2.9192
  dc = Hartree + Fock only: 6.2739 1.5446 3.1192
  dc = Hartree only: 9.6952 5.1373 6.5275
  dc = Hartree + dynamic i G_A W: 6.0809 1.3294 2.9236
second-order remainder / GW ring term, HH: -0.5000
largest error, dynamic dc quadrature (eV): 5.3e-16
largest error, static dc quadrature (eV): 3.1e-16
largest error, relaxed Hartree response (eV): 2.1e-10
relative error, second-order exchange: 3.7e-05
checks complete
```
